# The pH of Minimum Alumina Solubility in a Two-Species Model: verification in Python

```python
"""
Result under test: for alumina in equilibrium with water of imposed pH, with
only Al3+ and Al(OH)4- dissolved, the total dissolved aluminium S is least at
    pH* = (log10(3) - log10(B)) / 4,   where [Al3+] : [Al(OH)4-] = 1 : 3.

Symbols
  K : constant of 1/2 Al2O3 + 3 H+ = Al3+ + 3/2 H2O
  B : constant of Al3+ + 4 H2O = Al(OH)4- + 4 H+
  n : number of hydroxides in the mononuclear species Al(OH)n, charge 3 - n
Concentrations are in mol/L; pH is minus log10 of the hydrogen-ion activity.
All equilibrium constants below are round, rough inputs.
"""
import numpy as np
from scipy.constants import R, zero_Celsius
from scipy.optimize import brentq, minimize_scalar

LN10 = np.log(10.0)
LOG_K = 9.0
LOG_BETA = {0: 0.0, 1: -5.0, 2: -10.0, 3: -17.0, 4: -23.0}
TWO = (0, 4)
ALL = (0, 1, 2, 3, 4)


def protons_consumed(n):
    """Balance H and O in 1/2 Al2O3 + a H+ + b H2O = Al(OH)n; return a."""
    matrix = np.array([[1.0, 2.0], [0.0, 1.0]])
    a, _ = np.linalg.solve(matrix, np.array([n, n - 1.5]))
    return a


PROTONS = {n: protons_consumed(n) for n in ALL}
for n in ALL:
    assert abs(PROTONS[n] - (3 - n)) < 1e-12  # proton count equals charge


def conc(pH, n, log_k=LOG_K, beta=LOG_BETA):
    return 10.0 ** (log_k + beta[n] - PROTONS[n] * pH)


def total(pH, species=TWO, log_k=LOG_K, beta=LOG_BETA):
    return sum(conc(pH, n, log_k, beta) for n in species)


def find_minimum(solubility, xatol=1e-10):
    result = minimize_scalar(lambda p: np.log(solubility(p)),
                             bounds=(1.0, 12.0), method="bounded",
                             options={"xatol": xatol, "maxiter": 500})
    assert result.success
    return result.x


def gibbs_conc(pH, n):
    """Dissolved amount in 1 L that minimizes the Gibbs energy over RT,
    measured from the solid, with hydrogen ions supplied at fixed pH."""
    standard = -LN10 * (LOG_K + LOG_BETA[n]) + PROTONS[n] * LN10 * pH
    result = minimize_scalar(
        lambda y: np.exp(y) * (standard + y - 1.0),
        bounds=(-80.0, 5.0), method="bounded",
        options={"xatol": 1e-10, "maxiter": 500})
    assert result.success
    return np.exp(result.x)


# Derived formulas for the two-species model
log_b = LOG_BETA[4]
ph_star = (np.log10(3.0) - log_b) / 4.0
s_star = 4.0 * 10.0 ** LOG_K * (10.0 ** log_b / 3.0) ** 0.75
c3, c4 = conc(ph_star, 0), conc(ph_star, 4)

# Mass-action laws against direct Gibbs-energy minimization
for p in (4.0, 6.0, 8.0):
    for n in TWO:
        assert abs(gibbs_conc(p, n) / conc(p, n) - 1.0) < 1e-5

# Minimum found from Gibbs energies alone; the inner search has noise near
# 1e-7, which a flat minimum turns into a pH error near 1e-4
ph_gibbs = find_minimum(lambda p: sum(gibbs_conc(p, n) for n in TWO), 1e-5)
ratio_gibbs = gibbs_conc(ph_gibbs, 4) / gibbs_conc(ph_gibbs, 0)
assert abs(ph_gibbs - ph_star) < 2e-3
assert abs(ratio_gibbs / 3.0 - 1.0) < 2e-2

# Sharper search on the summed concentrations, for several solids
for log_k in (7.0, 9.0, 11.0):
    p = find_minimum(lambda q: total(q, log_k=log_k))
    assert abs(p - ph_star) < 1e-5
    assert abs(conc(p, 4, log_k) / conc(p, 0, log_k) - 3.0) < 1e-3
ph_num = find_minimum(total)
assert abs(total(ph_num) / s_star - 1.0) < 1e-8

# Curvature at the minimum and shape of the curve
step = 1e-3
curvature = (total(ph_star + step / LN10) - 2 * total(ph_star)
             + total(ph_star - step / LN10)) / step**2 / s_star
assert abs(curvature - 3.0) < 1e-4


def shape(delta_ph):
    u = LN10 * delta_ph
    return (np.exp(-3 * u) + 3 * np.exp(u)) / 4


for d in (-1.0, -0.3, 0.4, 1.0):
    direct = total(ph_num + d) / total(ph_num)
    assert abs(direct / shape(d) - 1.0) < 1e-4
acid_rise = total(ph_star - 1) / s_star
base_rise = total(ph_star + 1) / s_star

# Crossing of the two concentration curves
ph_cross = brentq(lambda p: np.log(conc(p, 0) / conc(p, 4)), 2, 11)
cross_rise = total(ph_cross) / s_star
assert abs(ph_star - ph_cross - np.log10(3) / 4) < 1e-9
assert abs(cross_rise - 3**0.75 / 2) < 1e-9

# All mononuclear hydroxo species: mean charge vanishes at the minimum
ph_full = find_minimum(lambda p: total(p, ALL))
s_full = total(ph_full, ALL)
mean_charge = sum((3 - n) * conc(ph_full, n) for n in ALL) / s_full
assert abs(mean_charge) < 1e-5
ratio_full = conc(ph_full, 4) / conc(ph_full, 0)
assert abs(ratio_full - 3.0) > 1.0  # the 1:3 ratio is lost
s_full_at_star = total(ph_star, ALL)
share_4 = total(4.0) / total(4.0, ALL)
share_9 = total(9.0) / total(9.0, ALL)

# Fixed ionic strength, Davies equation, two-species model only: with all
# the mononuclear species above, the minimum hardly shifts
ionic, davies_a = 0.1, 0.509
davies_f = np.sqrt(ionic) / (1 + np.sqrt(ionic)) - 0.3 * ionic
gamma = {n: 10 ** (-davies_a * (3 - n) ** 2 * davies_f) for n in TWO}
ph_ionic = find_minimum(lambda p: sum(conc(p, n) / gamma[n] for n in TWO))
ratio_ionic = (conc(ph_ionic, 4) / gamma[4]) / (conc(ph_ionic, 0) / gamma[0])
ph_ionic_formula = ph_star - np.log10(gamma[0] / gamma[4]) / 4
assert abs(ph_ionic - ph_ionic_formula) < 1e-5
assert abs(ratio_ionic - 3.0) < 1e-3

# Hot bath, constant enthalpy of the hydrolysis reaction
enthalpy = 180e3
t_cold, t_hot = zero_Celsius + 25, zero_Celsius + 60
log_b_hot = log_b + enthalpy / (R * LN10) * (1 / t_cold - 1 / t_hot)
beta_hot = {0: 0.0, 4: log_b_hot}
ph_hot = find_minimum(lambda p: total(p, beta=beta_hot))
assert abs(ph_hot - (np.log10(3) - log_b_hot) / 4) < 1e-5

# Free fluoride at fixed concentration, first complex AlF2+ only, added to
# the two-species model: with all the mononuclear hydroxo species above,
# Al3+ is scarce at the minimum, which then hardly shifts
fluoride, log_k_f = 1e-6, 7.0
bound_ratio = 10**log_k_f * fluoride
ph_fluor = find_minimum(lambda p: conc(p, 0) * (1 + bound_ratio) + conc(p, 4))
assert abs(ph_fluor - ph_star - np.log10(1 + bound_ratio) / 4) < 1e-5

# Polynuclear ion: 13 Al3+ + 28 H2O = Al13O4(OH)24(7+) + 32 H+
log_b13 = -98.7


def log_al_in_13(log_k):
    log_c3 = log_k - 3 * ph_star
    return np.log10(13) + log_b13 + 13 * log_c3 + 32 * ph_star


log_k_limit = brentq(
    lambda k: log_al_in_13(k) - np.log10(total(ph_star, log_k=k)), 5, 15)
assert log_al_in_13(LOG_K) < np.log10(s_star)

# Film thickness that saturates the bath
volume, diameter, density = 10.0, 30.0, 3.0  # L, cm, g/cm3
molar_mass = 2 * 26.9815 + 3 * 15.999        # g/mol of Al2O3
area = np.pi * diameter**2 / 4


def thickness_nm(solubility):
    return solubility * volume * molar_mass / (2 * density * area) * 1e7


print(f"log10 K (input): {LOG_K:.1f}")
print(f"log10 B (input): {log_b:.1f}")
print(f"pH of minimum, formula: {ph_star:.3f}")
print(f"pH of minimum, Gibbs search: {ph_gibbs:.3f}")
print(f"[Al(OH)4-]/[Al3+], Gibbs search: {ratio_gibbs:.2f}")
print(f"pH of minimum, direct search: {ph_num:.3f}")
print(f"[Al3+] at minimum: {c3:.3e} mol/L")
print(f"[Al(OH)4-] at minimum: {c4:.3e} mol/L")
print(f"Two-species minimum solubility: {s_star:.3e} mol/L")
print(f"Curvature/S at minimum, per (ln h)^2: {curvature:.4f}")
print(f"Solubility factor 1 pH below minimum: {acid_rise:.1f}")
print(f"Solubility factor 1 pH above minimum: {base_rise:.2f}")
print(f"pH of equal concentrations: {ph_cross:.3f}")
print(f"Solubility factor at equal conc.: {cross_rise:.4f}")
print(f"Bath volume: {volume:.1f} L")
print(f"Wafer diameter: {diameter * 10:.0f} mm")
print(f"Wafer face area: {area:.1f} cm2")
print(f"Film density (rough input): {density:.1f} g/cm3")
print(f"Al2O3 molar mass: {molar_mass:.2f} g/mol")
print(f"Saturating film loss, two species: {thickness_nm(s_star):.4f} nm")
for n in (1, 2, 3):
    print(f"log10 hydrolysis constant, n={n} (input): {LOG_BETA[n]:.1f}")
for n in (1, 2, 3):
    print(f"Al(OH)n, n={n}, at two-species pH: {conc(ph_star, n):.3e} mol/L")
print(f"All-species S at two-species pH: {s_full_at_star:.3e} mol/L")
print(f"Ratio to two-species S: {s_full_at_star / s_star:.1f}")
print(f"Film loss there, all species: {thickness_nm(s_full_at_star):.3f} nm")
print(f"All-species pH of minimum: {ph_full:.3f}")
print(f"All-species minimum solubility: {s_full:.3e} mol/L")
print(f"Film loss at that minimum: {thickness_nm(s_full):.3f} nm")
print(f"[Al(OH)4-]/[Al3+] at that minimum: {ratio_full:.0f}")
print(f"Size of mean charge there: {abs(mean_charge):.1e}")
print(f"Two-species share at pH 4: {100 * share_4:.1f} %")
print(f"Two-species share at pH 9: {100 * share_9:.2f} %")
print(f"Ionic strength (input): {ionic:.1f} mol/L")
print(f"Davies coefficient A (input): {davies_a:.3f}")
print(f"Activity coefficient Al3+: {gamma[0]:.3f}")
print(f"Activity coefficient Al(OH)4-: {gamma[4]:.3f}")
print(f"Two-species pH of minimum at this strength: {ph_ionic:.3f}")
print(f"Concentration ratio there: {ratio_ionic:.3f}")
print(f"Hydrolysis enthalpy (input): {enthalpy / 1e3:.0f} kJ/mol")
print(f"Hot bath temperature: {t_hot - zero_Celsius:.0f} deg C")
print(f"log10 B in hot bath: {log_b_hot:.2f}")
print(f"Two-species pH of minimum in hot bath: {ph_hot:.3f}")
print(f"Free fluoride (input): {fluoride:.1e} mol/L")
print(f"log10 AlF2+ constant (input): {log_k_f:.1f}")
print(f"[AlF2+]/[Al3+]: {bound_ratio:.1f}")
print(f"Two-species pH of minimum with fluoride added: {ph_fluor:.3f}")
print(f"log10 Al13 constant (input): {log_b13:.1f}")
print(f"log10 of Al held in Al13 (mol/L): {log_al_in_13(LOG_K):.1f}")
print(f"log10 K where Al13 equals two-species S: {log_k_limit:.2f}")
print("success")
```

Printed output:

```
log10 K (input): 9.0
log10 B (input): -23.0
pH of minimum, formula: 5.869
pH of minimum, Gibbs search: 5.869
[Al(OH)4-]/[Al3+], Gibbs search: 3.00
pH of minimum, direct search: 5.869
[Al3+] at minimum: 2.467e-09 mol/L
[Al(OH)4-] at minimum: 7.401e-09 mol/L
Two-species minimum solubility: 9.868e-09 mol/L
Curvature/S at minimum, per (ln h)^2: 3.0000
Solubility factor 1 pH below minimum: 250.1
Solubility factor 1 pH above minimum: 7.50
pH of equal concentrations: 5.750
Solubility factor at equal conc.: 1.1398
Bath volume: 10.0 L
Wafer diameter: 300 mm
Wafer face area: 706.9 cm2
Film density (rough input): 3.0 g/cm3
Al2O3 molar mass: 101.96 g/mol
Saturating film loss, two species: 0.0237 nm
log10 hydrolysis constant, n=1 (input): -5.0
log10 hydrolysis constant, n=2 (input): -10.0
log10 hydrolysis constant, n=3 (input): -17.0
Al(OH)n, n=1, at two-species pH: 1.826e-08 mol/L
Al(OH)n, n=2, at two-species pH: 1.351e-07 mol/L
Al(OH)n, n=3, at two-species pH: 1.000e-08 mol/L
All-species S at two-species pH: 1.732e-07 mol/L
Ratio to two-species S: 17.6
Film loss there, all species: 0.416 nm
All-species pH of minimum: 6.513
All-species minimum solubility: 7.424e-08 mol/L
Film loss at that minimum: 0.178 nm
[Al(OH)4-]/[Al3+] at that minimum: 1132
Size of mean charge there: 4.1e-08
Two-species share at pH 4: 90.1 %
Two-species share at pH 9: 99.90 %
Ionic strength (input): 0.1 mol/L
Davies coefficient A (input): 0.509
Activity coefficient Al3+: 0.109
Activity coefficient Al(OH)4-: 0.782
Two-species pH of minimum at this strength: 6.083
Concentration ratio there: 3.000
Hydrolysis enthalpy (input): 180 kJ/mol
Hot bath temperature: 60 deg C
log10 B in hot bath: -19.69
Two-species pH of minimum in hot bath: 5.041
Free fluoride (input): 1.0e-06 mol/L
log10 AlF2+ constant (input): 7.0
[AlF2+]/[Al3+]: 10.0
Two-species pH of minimum with fluoride added: 6.130
log10 Al13 constant (input): -98.7
log10 of Al held in Al13 (mol/L): -21.7
log10 K where Al13 equals two-species S: 10.14
success
```
